# Temperature dependence of long-wavelength screening in one two-dimensional subband

## 1. The decision

A calculation of scattering by charged impurities in a quantum well needs a screening wave vector $q_s$. If only one parabolic subband is occupied, its zero-temperature value is a constant of the material. The classical Debye value depends on density and temperature. At room temperature and ordinary sheet densities neither may be adequate, and one must decide what to use instead. For one parabolic subband the answer is

$$
q_s(T)=q_s(0)\left[1-e^{-E_F/kT}\right]. \tag{1}
$$

A second decision hides in the symbol $E_F$. It is the Fermi energy that the same electron density would have at zero temperature. The chemical potential $\mu$ at temperature $T$ is a different quantity, and putting it in place of $E_F$ gives a wrong result.

## 2. Model and conventions

The electrons form a thin sheet in the plane $z=0$, inside a medium of uniform permittivity $\varepsilon=\kappa\varepsilon_0$. They occupy one subband with energies

$$
E_k=\frac{\hbar^2k^2}{2m},
$$

measured from the subband bottom. The degeneracy $g$ is the number of spin states times the number of equivalent valleys. The mean sheet density is $n$, a number per area. The elementary charge $e$ is positive, so an electron carries $-e$.

The potential is static and weak, and it varies slowly in the plane. Electrons interact through their average electrostatic field alone (the Hartree field). Exchange and correlation are left out of the derivation; Section 10 estimates the effect of exchange.

The letter $V$ denotes the potential energy of an electron. An external potential energy $V_{\rm ext}$ displaces electrons, and their field adds to it. The screening wave vector is defined by the resulting total,

$$
V(q)=\frac{V_{\rm ext}(q)}{1+q_s/q},\qquad q>0. \tag{2}
$$

## 3. The field of a modulated sheet

Let the sheet carry the charge density $\sigma\cos(qx)$. Away from the sheet the electrostatic potential obeys $\nabla^2\phi=0$. A solution with the same variation along $x$ that vanishes far away is

$$
\phi(x,z)=\phi_0\cos(qx)\,e^{-q|z|}.
$$

The slope $\partial\phi/\partial z$ is $-q\phi_0\cos(qx)$ just above the sheet and $+q\phi_0\cos(qx)$ just below. Gauss's law equates the jump of $-\varepsilon\,\partial\phi/\partial z$ to the sheet charge:

$$
\varepsilon q\phi_0-(-\varepsilon q\phi_0)=\sigma
\quad\Rightarrow\quad
\phi_0=\frac{\sigma}{2\varepsilon q}.
$$

A change $\delta n$ of the electron density has $\sigma=-e\,\delta n$, and an electron in its field has potential energy $-e\phi_0$. The two minus signs cancel:

$$
V_{\rm ind}(q)=\frac{e^2}{2\varepsilon q}\,\delta n(q). \tag{3}
$$

Extra electrons therefore raise the potential energy of the others, as repulsion requires.

## 4. The response to a slow potential

In equilibrium the electrochemical potential is the same everywhere. Where the total potential energy is $V$, the subband bottom is raised by $V$, and the chemical potential measured from that local bottom is $\mu-V$. If $V$ varies slowly enough, each small region holds the density of a uniform gas with this local value. To first order in $V$,

$$
\delta n=n(\mu-V)-n(\mu)=-\frac{dn}{d\mu}\,V, \tag{4}
$$

with the derivative taken at fixed $T$. The total potential appears here, because electrons respond to the whole field acting on them.

Adding (3) to the external potential and using (4) gives

$$
V=V_{\rm ext}-\frac{e^2}{2\varepsilon q}\frac{dn}{d\mu}V .
$$

Collecting the terms in $V$ gives $V\left[1+(e^2/2\varepsilon q)\,dn/d\mu\right]=V_{\rm ext}$. Comparison with (2) yields

$$
q_s=\frac{e^2}{2\varepsilon}\frac{dn}{d\mu}. \tag{5}
$$

What remains is to count electrons.

## 5. Density of states and the cold limit

In a large area $S$ with periodic boundaries, each allowed wave vector occupies an area $(2\pi)^2/S$ in $k$-space. The number of states per area with energy below $E$ is

$$
\frac{g\,\pi k^2}{(2\pi)^2}=\frac{g}{4\pi}\,\frac{2mE}{\hbar^2}.
$$

This is proportional to $E$, so its derivative, the density of states, is constant above the bottom:

$$
D=\frac{gm}{2\pi\hbar^2}. \tag{6}
$$

At zero temperature all states up to $E_F$ are filled. Hence $n=DE_F$ and $dn/d\mu=D$, which gives

$$
q_s(0)=\frac{e^2D}{2\varepsilon}=\frac{g}{a},\qquad
a=\frac{4\pi\varepsilon\hbar^2}{me^2}. \tag{7}
$$

Here $a$ is the effective Bohr radius. The density has dropped out: a denser cold gas does not screen a slow potential more strongly in this model, because it offers the same number of states per energy at its Fermi level.

## 6. Finite temperature

The occupation of a state is $f(E)=1/[e^{(E-\mu)/kT}+1]$, and the density is

$$
n=D\int_0^\infty f(E)\,dE .
$$

To integrate, note that

$$
\frac{d}{dE}\left[-kT\ln\left(1+e^{(\mu-E)/kT}\right)\right]
=\frac{e^{(\mu-E)/kT}}{1+e^{(\mu-E)/kT}}=f(E).
$$

The bracket vanishes at $E\to\infty$. Subtracting its value at $E=0$ leaves

$$
n=DkT\ln\left(1+e^{\mu/kT}\right). \tag{8}
$$

Differentiation with respect to $\mu$ cancels the factor $kT$:

$$
\frac{dn}{d\mu}=D\,\frac{e^{\mu/kT}}{1+e^{\mu/kT}}
=\frac{D}{1+e^{-\mu/kT}}=D\,f(0). \tag{9}
$$

The screening strength is the zero-temperature value times the occupation of the state at the subband bottom. The reason is that $f$ depends on $E-\mu$ alone, so $\partial f/\partial\mu=-\partial f/\partial E$. With constant $D$, the integral of $-\partial f/\partial E$ from the bottom upward is $f(0)-f(\infty)=f(0)$.

Now eliminate $\mu$. By definition $E_F=n/D$, also at finite temperature. Dividing (8) by $DkT$ and taking the exponential gives

$$
e^{E_F/kT}=1+e^{\mu/kT}. \tag{10}
$$

Therefore

$$
f(0)=\frac{e^{\mu/kT}}{1+e^{\mu/kT}}
=\frac{e^{E_F/kT}-1}{e^{E_F/kT}}=1-e^{-E_F/kT}. \tag{11}
$$

Equations (5), (7), (9) and (11) together give (1). If the density itself changes with temperature, $E_F$ must be computed from the density present at that temperature.

Solving (10) for the chemical potential gives

$$
\mu=kT\ln\left(e^{E_F/kT}-1\right). \tag{12}
$$

It lies below $E_F$ at any $T>0$ and reaches zero when $E_F=kT\ln2$. There the true factor is $1/2$, while $1-e^{-\mu/kT}$ would predict no screening at all.

## 7. The two limits

For $kT\ll E_F$ the correction $e^{-E_F/kT}$ is exponentially small. Heating smears the occupation around $\mu$, but a constant density of states makes the smearing harmless until it reaches the subband bottom.

For $kT\gg E_F$, expand the exponential with $x=E_F/kT$:

$$
1-e^{-x}=x-\frac{x^2}{2}+\dots
$$

Since $q_s(0)E_F=e^2n/2\varepsilon$, this gives

$$
q_s\simeq\frac{e^2n}{2\varepsilon kT}\left(1-\frac{E_F}{2kT}\right). \tag{13}
$$

The leading term is the two-dimensional Debye form. It contains neither the mass nor the degeneracy.

For $x>0$ the factor $1-e^{-x}$ is smaller than both $1$ and $x$. Each limiting form therefore overestimates $q_s$ within this model, and taking the smaller of the two is still an overestimate.

## 8. How long must the wavelength be?

Equation (4) assumed a slow potential. First-order perturbation theory removes that assumption. For a total potential of wave vector $\mathbf q$ it gives $\delta n(q)=-\Pi(q)V(q)$ with

$$
\Pi(q)=g\int\frac{d^2k}{(2\pi)^2}\,
\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}} .
$$

The integrand stays finite where the denominator vanishes, so the two terms may be separated as principal values. In the second term substitute $\mathbf k\to-\mathbf k-\mathbf q$. This exchanges the two energies and makes that term equal to the first:

$$
\Pi(q)=2g\,{\rm P}\!\!\int\frac{d^2k}{(2\pi)^2}\,
\frac{f_{\mathbf k}}{(\hbar^2/2m)(q^2+2kq\cos\theta)} .
$$

For the angular integral put $u=\tan(\theta/2)$. With $A=q^2$ and $B=2kq$,

$$
\int_0^{2\pi}\frac{d\theta}{A+B\cos\theta}
=\int_{-\infty}^{\infty}\frac{2\,du}{(A+B)+(A-B)u^2}.
$$

For $B<A$ this equals $2\pi/\sqrt{A^2-B^2}$. For $B>A$ the antiderivative is a constant times $\ln|(1+cu)/(1-cu)|$, with $c^2=(B-A)/(B+A)$. It vanishes at both ends, and the contributions on either side of each pole cancel, so the principal value is zero. Only states with $k<q/2$ contribute:

$$
\Pi(q)=\frac{4D}{q}\int_0^{q/2}\frac{k\,f(E_k)\,dk}{\sqrt{q^2-4k^2}} .
$$

Setting $k=(q/2)\sin\varphi$ turns $k\,dk/\sqrt{q^2-4k^2}$ into $(q/4)\sin\varphi\,d\varphi$, hence

$$
\frac{\Pi(q)}{D}=\int_0^{\pi/2}\sin\varphi\;
f\!\left(\frac{\hbar^2q^2}{8m}\sin^2\varphi\right)d\varphi. \tag{14}
$$

As $q\to0$ the occupation becomes $f(0)$ and the remaining integral is 1, in agreement with (9).

For small $q$ use $f(E)\simeq f(0)-f(0)[1-f(0)]E/kT$ and $\int_0^{\pi/2}\sin^3\varphi\,d\varphi=2/3$. Then

$$
\frac{\Pi(q)}{\Pi(0)}\simeq1-\frac23\,e^{-E_F/kT}\,\frac{\hbar^2q^2}{8m\,kT}. \tag{15}
$$

Define the Fermi wave vector $k_F$ by $E_F=\hbar^2k_F^2/2m$. At $T=0$ the states in (14) are all filled as long as $q\le2k_F$, so $\Pi=D$ over that whole range. At finite temperature the response falls with $q$ from the start.

## 9. Worked example: a GaAs well

Take a GaAs well 10 nm wide between AlGaAs barriers, with rough typical parameters: mass $0.067\,m_0$, $\kappa=12.9$ and $g=2$ (spin alone). The density is held at $n=6.00\times10^{11}$ cm$^{-2}$. Equation (6) gives $D=2.799\times10^{13}$ eV$^{-1}$cm$^{-2}$, so

$$
E_F=\frac{6.00\times10^{11}}{2.799\times10^{13}}\ {\rm eV}=21.44\ {\rm meV}.
$$

The effective Bohr radius is 10.19 nm, and (7) gives $q_s(0)=2/10.19=0.1963$ nm$^{-1}$, or $1.963\times10^6$ cm$^{-1}$.

| $T$ (K) | $E_F/kT$ | $\mu$ (meV) | factor | $q_s$ (nm$^{-1}$) |
|---|---|---|---|---|
| 20 | 12.44 | 21.44 | 1.0000 | 0.1963 |
| 77 | 3.231 | 21.17 | 0.9605 | 0.1885 |
| 300 | 0.8292 | 6.62 | 0.5636 | 0.1106 |

At 300 K the arithmetic is $1-e^{-0.8292}=0.5636$ and $0.5636\times0.1963=0.1106$ nm$^{-1}$, or $1.106\times10^6$ cm$^{-1}$. The length $1/q_s$ is 9.0 nm.

The derivative $dn/d\mu$ was also found without equations (6) to (12), by summing occupations over the discrete states of a periodic square 600 nm on a side, adjusting $\mu$ to hold $n$, and differentiating numerically. Divided by $D$ from (6), it agrees with the factor in (1) to within $10^{-5}$ at all three temperatures. At one hundredth of the density and 300 K, the same sum gives 0.9959 of the Debye value. Equation (13) predicts $1-0.0083/2=0.9959$.

A second test diagonalizes electrons at 300 K in a weak cosine potential with $q=0.1k_F$, where $k_F=0.1942$ nm$^{-1}$, and solves Poisson's equation numerically for their field. It gives $q_s=0.11057$ nm$^{-1}$, against 0.11064 from (1). The deficit of 0.06 % is what (15) predicts: $\frac23\times0.4364\times0.8292/400=0.0006$.

**What a wrong choice costs.** In the Born approximation, scattering with momentum transfer $\hbar q$ is proportional to $|V(q)|^2$, hence to $1/(q+q_s)^2$ for a given impurity. Compare the choices at 300 K and $q=k_F$, for an ideally thin sheet and with the long-wavelength $q_s$ used at this $q$ (Section 10 estimates what both simplifications neglect):

- The cold value 0.1963 nm$^{-1}$ makes the scattering too weak by the factor $(0.3048/0.3905)^2=0.61$.
- The Debye value 0.1628 nm$^{-1}$ makes it too weak by the factor $(0.3048/0.3570)^2=0.73$.
- Using $\mu$ for $E_F$ gives the factor 0.2258 instead of 0.5636, so $q_s=0.0443$ nm$^{-1}$. The scattering is then too strong by the factor $(0.3048/0.2385)^2=1.63$.

**Is the response linear?** Consider one elementary charge at distance $d=15$ nm from the sheet. By Section 3, each of its Fourier components reaches the sheet reduced by $e^{-qd}$, so the external potential energy has magnitude $e^2e^{-qd}/2\varepsilon q$. Dividing by $1+q_s/q$ and summing over $\mathbf q$ at the point directly opposite gives

$$
|V|=\int\frac{d^2q}{(2\pi)^2}\frac{e^2e^{-qd}}{2\varepsilon(q+q_s)}
=\frac{e^2}{4\pi\varepsilon}\int_0^\infty\frac{q\,e^{-qd}}{q+q_s}\,dq .
$$

All components add in phase there, so this is the largest value in the sheet. The long-wavelength $q_s$ is used for all $q$. The bare value is 7.44 meV. Screening reduces it to 1.61 meV with $q_s(0)$ and to 2.30 meV with the 300 K value. The last is 0.09 of $kT$, small enough for a linear treatment. With the finite-$q$ response and the well thickness of Section 10 it becomes about 2.8 meV, or 0.11 of $kT$, which leaves that conclusion unchanged. A nearer charge, or the summed potential of many charges, has to be checked afresh.

## 10. The model beside a real well

The mass, permittivity, width and density chosen here lie in the usual range for GaAs wells with doped AlGaAs barriers. For the electrostatic field seen by a test charge, the assumption that moves the long-wavelength number most, among those estimated below, is the neglect of exchange; for the potential felt by an electron of the gas, exchange acts differently, as shown below. A change in impurity scattering also does not translate directly into mobility: in such wells at room temperature, scattering by polar optical phonons usually dominates. The estimates hold $n$ and $T=300$ K fixed.

**A second subband.** With a barrier of 0.23 eV, the same mass everywhere and a flat well bottom, the two lowest levels lie at 32.1 and 122.7 meV. A slow potential shifts both subbands equally, so each adds $D$ times the occupation of its own bottom state. The upper subband holds 4.3 % of the electrons and raises $q_s$ by 3.4 %. The field of the electrons and donors bends the well bottom, which narrows the gap by about 4 meV and brings the rise to about 4 %; a heavier barrier mass of $0.092\,m_0$ adds about another 0.4 percentage points. At higher densities the correction grows: for this gap at 300 K, the sum exceeds (1) by about 5 % when $\mu$ lies $3kT$ below the upper bottom, by 12 % at $2kT$ and by 26 % at $kT$. Where an error of that size matters, the sum must replace (1).

**Nonparabolicity.** Let the density of states grow as $D[1+2\alpha(E_1+E)]$, with $E_1$ the lowest well level and $\alpha=0.6$ eV$^{-1}$, a rough value. This raises $q_s$ by 3.2 %. The effect is softened because more states at fixed $n$ mean a lower $\mu$. In the fully classical limit $f\propto e^{\mu/kT}$, so $dn/d\mu=n/kT$ for any density of states.

**Finite wave vector and thickness.** At $q=k_F$ the response (14) is 0.939 of its long-wavelength value, and at $2k_F$ it is 0.758. In addition, electrons spread over the well repel each other less than electrons in a thin sheet. With $\rho(z)$ the normalized probability density of the lowest level, (3) is multiplied by

$$
F(q)=\iint\rho(z)\rho(z')\,e^{-q|z-z'|}\,dz\,dz',
$$

which tends to 1 as $q\to0$ and is 0.621 at $k_F$. The result (1) survives as a limit, but at $q=k_F$ the effective screening wave vector is $0.939\times0.621\times0.1106=0.0645$ nm$^{-1}$. The divisor $1+q_s/q$ falls from 1.57 to 1.33. A wrong choice of $q_s$ then costs less than in Section 9: with $F$ applied to every choice and the factor 0.939 to the correct one, the three scattering ratios 0.61, 0.73 and 1.63 become about 0.67, 0.77 and 1.36. For scattering at this wave vector, the thickness matters more than the finite-$q$ response.

**Exchange.** Electrons of the same spin avoid each other, which lowers the energy cost of adding density. To first order in the interaction, the exchange free energy at fixed $n$ and $T$ is the average taken with non-interacting occupations. If $\rho_1(r)$ is the one-particle density matrix summed over the $g$ components, each component contributes $(\rho_1/g)^2$, and the energy per area is

$$
F_x=-\frac12\int d^2r\,\frac{e^2}{4\pi\varepsilon r}\,g\left(\frac{\rho_1}{g}\right)^2
=-\frac{e^2}{4\varepsilon g}\int_0^\infty\rho_1(r)^2\,dr .
$$

Because $\mu$ is the density derivative of the free energy per area, $d^2F_x/dn^2$ adds to $d\mu/dn$. Relative to the non-interacting $d\mu/dn$, it amounts to $-0.32$ near zero temperature and $-0.225$ at 300 K. The second value raises $dn/d\mu$ by the factor $1/(1-0.225)=1.29$. Which potential is screened now matters. An electron of the gas feels, besides $V_{\rm ext}+V_{\rm ind}$, the induced exchange potential $(d^2F_x/dn^2)\,\delta n$. Treating this term as local, the electron's total potential energy is $V_{\rm ext}/(1-0.225+q_s/q)$ with $q_s$ from (1), while the electrostatic part $V_{\rm ext}+V_{\rm ind}$, felt by a test charge, is $V_{\rm ext}/(1+1.29\,q_s/q)$. The rise of $q_s$, here and below, therefore refers to the electrostatic field. For an electron scattered by an impurity, $q_s$ keeps its value (1) as $q\to0$, and at finite $q$ exchange weakens the screening instead of strengthening it.

A first-order term of this size indicates the scale of the error and is no finished correction. Correlation is still missing, and the thin-sheet interaction $e^2/4\pi\varepsilon r$ used here overstates exchange in a well of finite width. Averaging the interaction over the lowest level of this well changes the 300 K share from $-0.225$ to about $-0.14$, and the rise in $q_s$ from 29 % to about 16 %. Equation (1) is thus the mean-field result for one subband. For this well at 300 K, its third digit has no meaning for the real device, and its second is uncertain. The numerical output below gives the exchange values for the thin sheet.

## Numbers as computed

```
mass ratio 0.067, kappa 12.9, degeneracy g 2
sheet density n = 6.00e+11 cm^-2
well width 10 nm, barrier 0.23 eV
density of states D = 2.7988e+13 eV^-1 cm^-2
Fermi energy E_F = 21.44 meV
Fermi wave vector k_F = 0.1942 nm^-1
effective Bohr radius = 10.19 nm, r_s = 0.715
q_s(0) = 0.1963 nm^-1 = 1.963e+06 cm^-1
T = 20 K: kT = 1.723 meV, E_F/kT = 12.4387
  mu from box sum = 21.438 meV
  factor: box sum 0.999992, formula 0.999996
  q_s = 0.1963 nm^-1
T = 77 K: kT = 6.635 meV, E_F/kT = 3.2308
  mu from box sum = 21.170 meV
  factor: box sum 0.960476, formula 0.960476
  q_s = 0.1885 nm^-1
T = 300 K: kT = 25.852 meV, E_F/kT = 0.8292
  mu from box sum = 6.615 meV
  factor: box sum 0.563623, formula 0.563623
  q_s = 0.1106 nm^-1
q_s(300 K) = 1.106e+06 cm^-1, 1/q_s = 9.04 nm
factor at 300 K with mu put for E_F (wrong) = 0.2258
Debye form at 300 K = 0.1628 nm^-1
box sum / Debye form at n/100, 300 K = 0.99586
q_s from cosine potential, q = 0.1 k_F, 300 K = 0.11057 nm^-1
q_s from formula, 300 K = 0.11064 nm^-1
impurity at 15 nm: bare 7.44 meV
  screened with q_s(0): 1.61 meV
  screened with q_s(300 K): 2.30 meV
  last value over kT at 300 K = 0.089
Neglected effects at 300 K:
  well levels 32.1 and 122.7 meV, gap 90.6 meV
  share of electrons in second subband = 4.31 %
  change of q_s by second subband = +3.42 %
  Boltzmann factor, barrier edge to lowest level = 4.7e-04
  change of q_s by nonparabolicity (0.6 eV^-1) = +3.24 %
  response at q = k_F over q=0 value = 0.9392
  response at q = 2 k_F over q=0 value = 0.7580
  thickness form factor at q = k_F = 0.6211
  exchange share of dmu/dn near T = 0 = -0.322
  exchange share of dmu/dn at 300 K = -0.225
  change of q_s by first-order exchange = +29.0 %
```
